# Extracting voltage-controlled anisotropy from tunnel-junction conductance

One way to write a memory cell by voltage is to remove, for a short time, the anisotropy that holds its free layer perpendicular. The barrier must tolerate the voltage this takes. Take a free layer with anisotropy energy $K=140$ kJ/m³ and thickness $t_F=1.1$ nm, so that $Kt_F=0.154$ mJ/m². If this areal energy changes by $\xi=30$ fJ/(V m) per unit electric field, a barrier of thickness $d=1.6$ nm needs

$$V_c=\frac{Kt_Fd}{\xi}=\frac{(0.154\times10^{-3})(1.6\times10^{-9})}{30\times10^{-15}}\ \mathrm V\approx8.2\ \mathrm V .$$

This linear extrapolation corresponds to about 51 MV/cm, some five times a rough breakdown field of 10 MV/cm. The layer must be redesigned with a smaller $Kt_F$ or a larger $\xi$. In a redesigned cell with little voltage margin, an error in $\xi$ alone, with $Kt_F$ and $d$ unchanged, passes directly into the write voltage. If $\xi$ is read as 26.5 instead of 30, a cell that needs 0.8 V is predicted to need 0.91 V.

The coefficient can be measured in the junction itself. The reference layer is fixed in the plane along $x$, and a field along $x$ pulls the free layer from its perpendicular easy axis into the plane. The obvious scheme takes resistance as a measure of magnetization, finds the saturation field at each voltage, and fits a line. Each of these choices can fail, and the failures show what should replace them.

## Conductance carries the magnetization

Let $m=M_x/M_s$, with $M_s$ the saturation magnetization. Since the reference points along $+x$, $m$ is the cosine of the angle $\gamma$ between the two magnetizations. Give the spin channels $s,s'=\pm1$ of the two electrodes the weights $(1+sp_F)/2$ and $(1+s'p_R)/2$. Two spin states quantized along axes at angle $\gamma$ have squared overlap $(1+ss'\cos\gamma)/2$. For spin-conserving tunnelling the conductance is proportional to

$$\frac18\sum_{s,s'}(1+sp_F)(1+s'p_R)(1+ss'm)=\frac12(1+p_Fp_Rm).$$

Terms containing an unpaired $s$ or $s'$ sum to zero. The term 1 and the term $s^2s'^2p_Fp_Rm$ each occur four times. With $a=p_Fp_R$,

$$G(m,V)=G_{90}(V)\,[1+a(V)m].$$

At finite voltage, tunnelling at different energies carries different weights, but a sum of functions linear in $m$ remains linear. Here $G=I/V$, and $V$ is held fixed during a field sweep.

Let $G_+$ and $G_-$ be the saturated values at $m=\pm1$. Then $G_++G_-=2G_{90}$ and $G_+-G_-=2aG_{90}$. Subtracting the sum from $2G$ leaves $2aG_{90}m$, so

$$m=\frac{2G-G_+-G_-}{G_+-G_-}. \tag{1}$$

Both bias-dependent factors cancel, provided that the saturated values are measured at the same voltage as $G$.

Replacing $G$ by $R=1/G$ in (1) gives something else. The sum and difference of the saturated resistances are

$$R_++R_-=\frac{2}{G_{90}(1-a^2)},\qquad R_+-R_-=\frac{-2a}{G_{90}(1-a^2)} .$$

The apparent magnetization is therefore

$$m_R=\frac1a\left[1-\frac{1-a^2}{1+am}\right]=\frac{m+a}{1+am}.$$

It has the correct end points but vanishes at $m=-a$. Even a constant $a$ changes the extracted area and so rescales $\xi$; if $a$ differs between $+V$ and $-V$, it also adds a false slope. In the example below the two together lower $\xi$ from 30.0 to 28.2 fJ/(V m), an error of 6%.

## An area instead of a saturation field

Let $E(m)$ be the free-layer energy density without the applied field, demagnetizing energy included. I assume no preferred direction in the plane, so the in-plane magnetization lies along the field. Define

$$K=E(1)-E(0),$$

the energy of the in-plane state minus that of the perpendicular state. The model energy is $E=K_1m^2+K_2m^4$, hence $K=K_1+K_2$. The applied field is written $B=\mu_0H$, in tesla. Below saturation, setting the derivative of $E-M_sBm$ to zero gives

$$M_sB=2K_1m+4K_2m^3 .$$

Saturation occurs at $B_s=(2K_1+4K_2)/M_s$. Reading $M_sB_s/2$ as the anisotropy therefore yields $K_1+2K_2$. With $K_1=130$ and $K_2=10$ kJ/m³ this is 150 instead of 140 kJ/m³, or 7% too high. The slope with voltage survives if $K_2$ is independent of voltage, as in this example, but that cannot be presumed in a measurement. The same distinction limits the opening estimate of $V_c$: the perpendicular state loses stability at $K_1=0$, which for these constants is 7.6 V rather than 8.2 V, and at $K=0$ the energy minimum is a cone 45° from the normal.

The full curve removes the need to know the form of $E$. Define the lowest energy in a field,

$$F(B)=\min_m\,[E(m)-M_sBm].$$

Where the minimum lies inside the allowed range,

$$\frac{dF}{dB}=\left(\frac{dE}{dm}-M_sB\right)\frac{dm}{dB}-M_sm=-M_sm,$$

because the bracket vanishes. In saturation $dm/dB=0$, with the same result. If the minimum jumps between two values of $m$, their energies are equal at the jump and $F$ stays continuous. Integrate from zero to a field $B_m$ beyond saturation, using $F(0)=E(0)$ and $F(B_m)=E(1)-M_sB_m$:

$$K=M_s\int_0^{B_m}(1-m)\,dB=M_s\int_0^1B\,dm. \tag{2}$$

The last form follows by parts, since $\int_0^1B\,dm=B_m-\int_0^{B_m}m\,dB$.

Equation (2) describes the lowest-energy curve, while a measured sweep can remain in a metastable state. Take $K_1=140$ and $K_2=-40$ kJ/m³, so $K=100$ kJ/m³. Then $dE/dm=280m-160m^3$ has a maximum of 142.6 kJ/m³ at $m=0.764$. On the upward sweep the magnetization jumps from there to 1, and the area is

$$E(0.764)+(1-0.764)(142.6)\approx101.7\ \mathrm{kJ/m^3}.$$

On the downward sweep saturation persists until $M_sB=dE/dm$ at $m=1$, which is 120 kJ/m³. The magnetization then drops to $m=0.5$, where $dE/dm$ has the same value. That area is

$$E(0.5)+(1-0.5)(120)=32.5+60=92.5\ \mathrm{kJ/m^3}.$$

The errors are $+1.7$% and $-7.5$%, so averaging the sweeps does not restore 100. Field sweeps in both directions must coincide before the area is used.

## Both field directions are needed

Suppose that the free layer also feels a constant field $b$ along $x$, from the stray field of the reference or from a field-like spin torque. The total field at a given $m$ is $B+b$. Since $E$ is even in $m$, the two halves of the curve give

$$\int_0^1B\,dm=\frac{K}{M_s}-b,\qquad \int_{-1}^0B\,dm=-\frac{K}{M_s}-b.$$

Half their difference is free of $b$:

$$K=\frac{M_s}{2}\int_{-1}^{1}\mathrm{sgn}(m)\,B\,dm. \tag{3}$$

A single positive branch normalized to the conductance at $B=0$ does not have this protection. At zero applied field the magnetization is $\mu$, where $E'(\mu)=M_sb$. The scheme uses $\tilde m=(m-\mu)/(1-\mu)$, for which $1-\tilde m=(1-m)/(1-\mu)$. Integration by parts then gives

$$K_{\rm one}=\frac{M_s}{1-\mu}\int_\mu^1B\,dm
=\frac{E(1)-E(\mu)}{1-\mu}-M_sb,$$

because $M_sB=E'(m)-M_sb$ along the curve. For $K_2=0$ the first term is $K(1-\mu^2)/(1-\mu)=K(1+\mu)$. With $M_sb=2K\mu$, this becomes

$$K_{\rm one}=K-\tfrac12M_sb.$$

For $K_2=0$, a constant offset therefore shifts every $K$ equally and leaves the voltage slope intact. An offset part $b_1V$ creates a false coefficient $-M_st_Fdb_1/2$. For $M_s=1.2$ MA/m and $b_1=1$ mT/V it is

$$-\tfrac12(1.2\times10^6)(1.1\times10^{-9})(1.6\times10^{-9})(10^{-3})=-1.06\times10^{-15}\ \mathrm{J/(V\,m)}.$$

The numerical single-branch result is 28.97 fJ/(V m), a shift of $-1.03$ fJ/(V m). The estimate neglects $K_2$, which the numerical model contains.

A damping-like torque acts differently. Represent it by an effective field $c\,\mathbf m\times\hat{\mathbf x}=c(0,m_z,-m_y)$. For $K_2=0$ the anisotropy field is $B_km_z$ along $z$, with $B_k=2K/M_s$. In equilibrium the total field is parallel to $\mathbf m$, with some factor $\lambda$:

$$B=\lambda m,\qquad cm_z=\lambda m_y,\qquad B_km_z-cm_y=\lambda m_z .$$

Below saturation $m_z\ne0$. Inserting $m_y=cm_z/\lambda$ into the third equation gives $\lambda=B_k-c^2/\lambda\approx B_k-c^2/B_k$, and hence

$$m=\frac B\lambda\approx\frac{B}{B_k}\left(1+\frac{c^2}{B_k^2}\right).$$

The correction to the equilibrium is quadratic. A test that relaxed the equation of motion at $c/B_k=0.05$, with a large damping $\alpha=0.5$, found a relative shift of 0.00251, against the predicted 0.0025. Stability is a separate condition, linear in $c$: where $cm<0$ the equilibrium is lost once $2|cm|$ exceeds about $\alpha B_k(2-m^2)$. At $\alpha=0.01$ a torque of this size is unstable at $|m|=0.5$ on one field branch.

## Keeping noise away from the largest field

During a sweep from $-B_m$ to $B_m$, $\mathrm{sgn}(m)\,dm=d|m|$. Integrating (3) by parts with $|m|=1$ at both ends gives

$$\int B\,d|m|=2B_m-\int|m|\,dB=\int_{-B_m}^{B_m}(1-|m|)\,dB,$$

and therefore

$$K=\frac{M_s}{2}\int_{-B_m}^{B_m}(1-|m|)\,dB. \tag{4}$$

The two forms agree for clean data but not for noisy data. In the direct sum over $B\,d|m|$, an error $\delta m$ in one end point contributes $M_sB_m\delta m/2$. Conductance noise of 0.1% of $G_{90}$ at $a=0.232$ gives $\delta m=0.0043$. With $B_m=0.4$ T this single point contributes about 1.0 kJ/m³. Equation (4) sets the ends to saturation, and $G_\pm$ can be averages over many plateau points.

The remaining uncertainty follows by linear propagation. Write $m=(G-\bar G)/D$, with $\bar G=(G_++G_-)/2$ and $D=(G_+-G_-)/2$. If the plateau averages have errors $e_\pm$, then $\delta\bar G=(e_++e_-)/2$ and $\delta D=(e_+-e_-)/2$. At field point $i$,

$$\delta m_i=\frac{\delta G_i-\delta\bar G-m_i\delta D}{D}
=\frac1D\left[\delta G_i-\frac{1+m_i}{2}e_+-\frac{1-m_i}{2}e_-\right].$$

Let $w_i$ be the trapezoidal integration weights, $s_i=\mathrm{sgn}(m_i)$, and $N_\pm$ the numbers of plateau points. Define $A_\pm=\sum_iw_is_i(1\pm m_i)/2$. Each $e_\pm$ is the mean of the noise on its own plateau, so $\delta K=-(M_s/2D)\sum_ic_i\delta G_i$ with

$$c_i=w_is_i-\frac{A_+}{N_+}\theta_i^+-\frac{A_-}{N_-}\theta_i^- ,$$

where $\theta_i^\pm$ is 1 on the corresponding plateau and 0 elsewhere. For independent noise of standard deviation $\sigma_G$,

$$\sigma_K=\frac{M_s\sigma_G}{2|D|}\left(\sum_ic_i^2\right)^{1/2}. \tag{5}$$

This neglects noise-induced sign changes near $m=0$. It does not cover slow drift, whose errors are correlated between points.

## Fitting the voltage slope

Let $V$ be the potential of the free layer relative to the reference, and $\mathcal E=V/d$ the nominal barrier field. Positive $V$ depletes the free-layer interface of electrons; $\xi>0$ means that depletion raises $K$. Fit $K_jt_F$ to $\kappa+\xi\mathcal E_j$ by least squares. Setting the derivative with respect to $\kappa$ to zero gives $\kappa=t_F\bar K-\xi\bar{\mathcal E}$. Inserting this in the condition for $\xi$ yields

$$\xi=t_F\frac{\sum_j(\mathcal E_j-\bar{\mathcal E})K_j}{\sum_j(\mathcal E_j-\bar{\mathcal E})^2}. \tag{6}$$

Heating or a quadratic response may add $qV^2$ to $K$. For voltages in pairs $\pm V$, $\bar{\mathcal E}=0$ and $\sum_j\mathcal E_jV_j^2=0$, so this term leaves the slope unchanged. Heating that differs between the two polarities does not cancel completely.

For positive, equally spaced voltages, write $V^2=2\bar VV-\bar V^2+(V-\bar V)^2$. The last term is symmetric about the mean and has no fitted slope. The false slope is thus $2\bar Vq$. For 0.2 to 0.8 V and $q=-2.0$ kJ/(m³ V²), $2\bar V=1.0$ V, and the false coefficient is

$$2\bar Vq\,t_Fd=-3.5\ \mathrm{fJ/(V\,m)}.$$

The one-sided fit indeed gives 26.5 instead of 30.0.

The resulting procedure is:

1. At each of several voltages $\pm V$, sweep $B$ both ways through both saturated states and check that the sweeps coincide.
2. Average each plateau, starting beyond the largest saturation field of the whole voltage set, and obtain $m$ from (1).
3. Integrate (4) and propagate the noise with (5).
4. Fit (6) and inspect the even part of $K(V)$ separately.

## A junction worked through

The synthetic junction has a diameter of 70 nm and the dimensions already given. Its zero-bias constants are $K_1=130$ and $K_2=10$ kJ/m³, with $\xi=30$ fJ/(V m), $q$ as above, and an offset field of 5 mT plus 1 mT/V. The field runs to $\pm0.4$ T in steps of 2.5 mT. The saturation field rises from 0.225 T at $-0.8$ V to 0.271 T at $+0.8$ V, so plateaus starting at $|B|=0.33$ T are saturated even with the offset, for an aligned field and no thermal motion.

At 0.8 V and $B=0.1$ T, $G=5.2199$ µS, while $G_+=5.8431$ and $G_-=3.6395$ µS. Equation (1) gives

$$m=\frac{2(5.2199)-5.8431-3.6395}{5.8431-3.6395}=\frac{0.9572}{2.2036}=0.434.$$

One data set with 0.1% noise yields these anisotropies in kJ/m³:

| $\lvert V\rvert$ (V) | $K(+V)$ | $K(-V)$ | Difference |
|---:|---:|---:|---:|
| 0.2 | 143.15 | 136.54 | 6.60 |
| 0.4 | 146.59 | 132.82 | 13.77 |
| 0.6 | 149.54 | 129.13 | 20.41 |
| 0.8 | 152.33 | 125.38 | 26.95 |

The differences were taken before rounding. For paired voltages, the slope in $V$ is the sum of $|V|$ times the difference, divided by $\sum_jV_j^2=2.4$ V²:

$$\frac{0.2(6.60)+0.4(13.77)+0.6(20.41)+0.8(26.95)}{2.4}
=16.9\ \mathrm{kJ/(m^3\,V)}.$$

Multiplication by $t_Fd=1.76\times10^{-18}$ m² gives $\xi=29.8\pm0.2$ fJ/(V m). Clean data return 30.00. Over 1000 noisy sets the scatter is 0.193 fJ/(V m), in agreement with the propagated 0.19; the direct integral of $B\,dm$ scatters by 1.51, nearly eight times as much.

The fitted intercept, 0.1534 mJ/m², lies slightly below the zero-bias value of 0.1540. The even term explains this: the mean of $V^2$ is 0.30 V², which lowers the mean $K$ by 0.6 kJ/m³ and $Kt_F$ by 0.0007 mJ/m².

## What remains in a real junction

The dimensions, the resistance–area product of 1000 Ω µm² and a coefficient of tens of fJ/(V m) are rough values in the regime of CoFeB/MgO junctions with thick barriers. Real layers fluctuate thermally, which the area rule above ignores. Averaging the single-macrospin model at 300 K, with its energy constants held fixed, changes the extracted $\xi$ to 29.2 fJ/(V m), or $-2.6$%. This exceeds the statistical error of one data set. The size depends on the plateaus, which are no longer fully saturated: it is 29.0 for plateaus from 0.30 T, 29.4 from 0.38 T, and 29.7 for a sweep to $\pm1$ T with plateaus from 0.93 T. With the applied field tilted by 2° out of the plane, the lowest-energy curve gives 29.7 fJ/(V m), or $-0.9$%. Neither size nor sign is general: plateaus from 0.38 T give 30.5, and a tilt of 1° gives 30.3. A real sweep can stay in a metastable state with the opposite normal component; following the local minimum at 2° gives 29.2 upward and 29.0 downward, with the two sweeps differing by up to 0.12 in $m$.

Other effects are smaller here. A series resistance of 200 Ω, or an extra conductance $0.01G_{90}m^2$, changes $\xi$ by less than 0.1%. The largest current density, 0.12 MA/cm², gives a damping-like spin field of about 0.15 mT and a squared ratio to $B_k$ of $3\times10^{-7}$; at a damping of 0.01 it changes the relaxation rate by about 9% at $m=0.9$, so the state remains stable. A one-dimensional estimate of heating through 50 nm of metal gives 2.4 K.

Calibration errors can matter more. By (4) and (6), $\xi$ is proportional to $M_s$, $t_F$ and $d$; an error of 0.1 nm in the barrier thickness alone is 6%. These common factors cancel in $V_c$ if $K$ and $\xi$ come from the same measurement. A voltage dependence of $M_s$ would mix with that of $K$. The estimated domain-wall width of 38 nm is smaller than the 70 nm diameter, so uniform rotation is an approximation. Motion of the reference layer is not sized here; it would invalidate (1), because $m$ would no longer be the cosine of the relative angle.

The nominal field $V/d$ also differs from the field inside the oxide. If each electrode screens over a length $\ell$, the field at its surface is $\epsilon_r$ times the oxide field, and each side drops a voltage $\epsilon_r\mathcal E_{\rm ox}\ell$. Therefore

$$\frac{\mathcal E_{\rm ox}}{V/d}=\frac{d}{d+2\epsilon_r\ell}.$$

For $\epsilon_r=9.7$ and $\ell=0.05$ nm this crude estimate is 0.62. The coefficient per unit oxide field would then be about 48 fJ/(V m). For the same barrier the write-voltage estimate is unaffected, since it uses the same nominal field as the measured $\xi$. The program and its output give the inputs and the remaining values.

## Computed results

```
Ms 1.20 MA/m; free layer 1.1 nm; barrier 1.6 nm
diameter 70 nm; RA at 90 deg, low bias 1000 ohm um2
zero-bias K1 130, K2 10 kJ/m3; even term -2.0 kJ/m3/V2
offset field 5.0 mT plus 1.0 mT/V
field sweep +-0.40 T, step 2.5 mT; plateaus from 0.33 T
points per plateau 29; noise per point 0.10 % of G90
saturation field at -0.8 V 0.2251 T, at +0.8 V 0.2706 T
at 0.8 V: G+ 5.8431 uS, G- 3.6395 uS
at 0.8 V, B 0.100 T: G 5.2199 uS, m 0.4344
V (V) | E (MV/cm) | contrast a | K true | K clean | K noisy | sigma K (kJ/m3)
 -0.8   -5.00  0.2145   125.084   125.083   125.378   0.200
 -0.6   -3.75  0.2686   129.053   129.052   129.126   0.158
 -0.4   -2.50  0.3273   132.862   132.862   132.817   0.129
 -0.2   -1.25  0.3774   136.511   136.513   136.543   0.111
  0.2    1.25  0.3850   143.329   143.331   143.147   0.107
  0.4    2.50  0.3407   146.498   146.499   146.586   0.119
  0.6    3.75  0.2852   149.507   149.507   149.535   0.141
  0.8    5.00  0.2324   152.356   152.355   152.326   0.172
xi put in 30.000 fJ/(V m)
xi from clean data 30.000 fJ/(V m)
xi from one noisy data set 29.80 +- 0.19 fJ/(V m)
intercept K*t, noisy set 0.1534 mJ/m2
mean xi of 1000 noisy sets 29.998 fJ/(V m)
scatter of xi, integral of 1-|m| 0.193 fJ/(V m)
scatter of xi, direct integral of B dm 1.514 fJ/(V m)
xi if resistance is taken linear in m 28.210 fJ/(V m)
xi from a single branch 28.971 fJ/(V m)
xi from positive voltages only 26.473 fJ/(V m)
non-convex case: K true 100.00, lowest-energy curve 100.04 kJ/m3
non-convex case: K1 140, K2 -40, up 101.74, down 92.50 kJ/m3
torque test: strength 0.05 Bk, relative shift of m 0.002513
thermal motion at 300 K: xi 29.226 fJ/(V m)
thermal motion: mean relative change of K -0.56 %
field tilted 2 deg out of plane: xi 29.731 fJ/(V m)
series resistance 200 ohm: xi 29.999 fJ/(V m)
extra conductance 0.01 G90 m^2: xi 29.988 fJ/(V m)
largest current density 0.1215 MA/cm2
damping-like spin field 0.146 mT; (field/Bk)^2 3.3e-07
heating through 50 nm of metal at 20 W/(m K) 2.43 K
Thomas-Fermi screening 0.05 nm per side, permittivity 9.7: field factor 0.62
domain-wall width for stiffness 20 pJ/m 37.5 nm
largest barrier field over rough breakdown field 10 MV/cm 0.50
```
